# Adjoint-preserving discretisation of the coupled acceptor radial equations: a numerical check

```python
"""
Result under test: a staggered discretisation of the coupled L=0 and L=2
acceptor equations has exactly adjoint coupling blocks under the r^2 weight,
whereas central differences of the expanded operators do not.

State: f(r) chi + g(r) Y chi, Y=(n.J)^2-5/4, total angular momentum 3/2.
Reduced units: effective Rydberg and effective Bohr radius; hole energy > 0.
mu: spherical Luttinger coupling. h: grid spacing. r=j*h: radial nodes.
C02 maps g to the L=0 equation: g''+5g'/r+3g/r^2.
C20 maps f to the L=2 equation: f''-f'/r.
"""
import numpy as np
import sympy as sp
import scipy.sparse as ss
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh
from scipy.special import gamma


def check_angular_reduction():
    """Apply the Cartesian four-component Hamiltonian to radial powers."""
    x = sp.symbols("x y z", real=True)
    r2 = sum(q**2 for q in x)
    s3 = sp.sqrt(3)
    plus = sp.Matrix([[0, s3, 0, 0], [0, 0, 2, 0], [0, 0, 0, s3], [0]*4])
    J = [(plus + plus.T)/2, (plus - plus.T)/(2*sp.I),
         sp.diag(sp.Rational(3, 2), sp.Rational(1, 2),
                 -sp.Rational(1, 2), -sp.Rational(3, 2))]
    nJ = sum((x[i]*J[i] for i in range(3)), sp.zeros(4))
    r2Y = (nJ*nJ - sp.Rational(5, 4)*r2*sp.eye(4)).expand()
    chi = sp.Matrix([1, 0, 0, 0])
    assert (r2Y*r2Y - r2**2*sp.eye(4)).expand() == sp.zeros(4)

    def laplace(v):
        return sum((v.diff(q, 2) for q in x), sp.zeros(4, 1))

    def tensor_term(v):
        out = sp.Rational(5, 4)*laplace(v)
        for i in range(3):
            for k in range(3):
                out -= J[i]*J[k]*v.diff(x[i]).diff(x[k])
        return out

    # Three powers fix the quadratic dependence of a radial operator on n.
    for n in (2, 4, 6):
        s_state = r2**(n//2)*chi
        d_state = r2**(n//2 - 1)*r2Y*chi
        d_lower = r2**(n//2 - 2)*r2Y*chi
        s_lower = r2**(n//2 - 1)*chi
        assert (tensor_term(s_state) + n*(n-2)*d_lower).expand() == sp.zeros(4, 1)
        assert (tensor_term(d_state) + (n+1)*(n+3)*s_lower).expand() == sp.zeros(4, 1)
        difference = laplace(d_state) - (n*(n+1)-6)*d_lower
        assert difference.applyfunc(sp.simplify) == sp.zeros(4, 1)

    r = sp.symbols("r", positive=True)
    g = sp.Function("g")(r)
    Bg = g.diff(r) + 3*g/r
    assert sp.simplify(Bg.diff(r) + 2*Bg/r
                       - (g.diff(r, 2)+5*g.diff(r)/r+3*g/r**2)) == 0
    assert sp.simplify(Bg.diff(r) - Bg/r
                       - (g.diff(r, 2)+2*g.diff(r)/r-6*g/r**2)) == 0


def staggered_kinetic(N, h, mu):
    """Kinetic matrix acting on weighted amplitudes r*f and r*g."""
    r = h*np.arange(1, N+1)
    R = h*(np.arange(N+1)+0.5)
    upper = ss.eye(N+1, N, k=0)
    lower = ss.eye(N+1, N, k=-1)
    keep = np.ones(N+1)
    keep[0] = 0.0
    A = ss.diags(keep) @ (upper-lower)/h
    B = (upper-lower)/h + ss.diags(1.5/R) @ (upper+lower)
    A = ss.diags(R) @ A @ ss.diags(1/r)
    B = ss.diags(R) @ B @ ss.diags(1/r)
    K = ss.bmat([[A.T@A, -mu*(A.T@B)], [-mu*(B.T@A), B.T@B]], format="csc")
    return r, K


def integer_stencils(N):
    """Return 2*j^2*h^2 times C02 and C20, written as separate stencils."""
    j = np.arange(1, N+1, dtype=np.int64)
    centre = -(2*j+1)*(j-1) - (2*j-1)*(j+1)
    centre[0] = 0
    P02 = (np.diag(centre) + np.diag(((2*j+1)*(j+2))[:-1], 1)
           + np.diag(((2*j-1)*(j-2))[1:], -1))
    P20 = (np.diag(centre) + np.diag(((2*j+1)*(j-1))[:-1], 1)
           + np.diag(((2*j-1)*(j+1))[1:], -1))
    return P02, P20


def naive_blocks(N, h):
    """Central differences, g(0)=0 and zero initial slope for f."""
    r = h*np.arange(1, N+1)
    D1 = (np.eye(N, k=1)-np.eye(N, k=-1))/(2*h)
    D2 = (np.eye(N, k=1)-2*np.eye(N)+np.eye(N, k=-1))/h**2
    F1, F2 = D1.copy(), D2.copy()
    F1[0, 0] -= 1/(2*h)
    F2[0, 0] += 1/h**2
    q = 1/r[:, None]
    L0 = -(F2+2*q*F1)
    L2 = -(D2+2*q*D1-np.diag(6/r**2))
    C02 = D2+5*q*D1+np.diag(3/r**2)
    C20 = F2-q*F1
    return r, L0, L2, C02, C20, D1, D2


def ground_grid(h, box, mu):
    N = int(round(box/h))
    r, K = staggered_kinetic(N, h, mu)
    H = K - ss.diags(2/np.tile(r, 2))
    E, V = eigsh(H.tocsc(), k=2, sigma=-8, which="LM", v0=np.ones(2*N))
    k = np.argmin(E)
    return E[k], r, V[:N, k], V[N:, k]


def ground_gaussian(mu):
    """Independent variational energy from analytic Gaussian integrals."""
    exponent = np.geomspace(0.02, 5e3, 18)
    a, b = exponent[:, None], exponent[None, :]
    s = a+b

    def I(n):
        return gamma((n+1)/2)/(2*s**((n+1)/2))
    S0, S2 = I(2), I(6)
    H0 = 6*b*I(2)-4*b**2*I(4)-2*I(1)
    H2 = 14*b*I(6)-4*b**2*I(8)-2*I(5)
    C20 = 4*b**2*I(6)
    C02 = 15*I(2)-20*b*I(4)+4*b**2*I(6)
    scale0, scale2 = np.sqrt(np.diag(S0)), np.sqrt(np.diag(S2))
    left = C20/np.outer(scale2, scale0)
    right = C02/np.outer(scale0, scale2)
    assert np.allclose(left, right.T, rtol=1e-8, atol=1e-8)
    scale = np.r_[scale0, scale2]
    H = np.block([[H0, mu*C02], [mu*C20, H2]])/np.outer(scale, scale)
    Z = np.zeros_like(S0)
    S = np.block([[S0, Z], [Z, S2]])/np.outer(scale, scale)
    return eigh((H+H.T)/2, S, eigvals_only=True)[0]


def low_overlap(H, r):
    """General eigenvalues and r^2-weighted overlap of the two lowest states."""
    E, V = np.linalg.eig(H)
    order = np.argsort(E.real)
    E, V = E[order], V[:, order]
    X = np.tile(r, 2)[:, None]*V[:, :2]
    X = X/np.linalg.norm(X, axis=0)
    return E, abs(np.vdot(X[:, 0], X[:, 1]))


check_angular_reduction()

# Rough typical CdTe parameters, used for a model shallow acceptor.
g1, g2, g3 = 4.7, 1.4, 1.9
eps_static, eps_high = 10.0, 7.0
phonon_meV, splitoff_meV, core_nm = 21.0, 900.0, 0.28
temperature = 300.0
mu = (6*g3+4*g2)/(5*g1)
rydberg = sc.value("Rydberg constant times hc in eV")*1000/(g1*eps_static**2)
bohr = sc.value("Bohr radius")*1e9*eps_static*g1
print(f"Luttinger gamma1, gamma2, gamma3: {g1}, {g2}, {g3}")
print(f"static relative permittivity: {eps_static:.1f}")
print(f"spherical coupling mu: {mu:.5f}")
print(f"effective Rydberg: {rydberg:.3f} meV")
print(f"effective Bohr radius: {bohr:.4f} nm")

box = 16.0
errors, anti_norms = [], []
for h in (0.08, 0.04):
    N = int(round(box/h))
    r, K = staggered_kinetic(N, h, mu)
    K = K.toarray()
    P02, P20 = integer_stencils(N)
    assert np.array_equal(P02, P20.T)
    j = np.arange(1, N+1)
    C02 = P02/(2*j[:, None]**2*h**2)
    C20 = P20/(2*j[:, None]**2*h**2)
    weighted_C20 = r[:, None]*C20/r[None, :]
    assert np.allclose(K[N:, :N], mu*weighted_C20, atol=1e-8)
    f, g = np.exp(-r), r**2*np.exp(-r)
    p = int(round(2/h))-1
    e20 = (C20@f)[p]-np.exp(-r[p])*(1+1/r[p])
    e02 = (C02@g)[p]-np.exp(-r[p])*(15-9*r[p]+r[p]**2)
    errors.append([abs(e20), abs(e02)])

    rn, L0, L2, N02, N20, D1, D2 = naive_blocks(N, h)
    w = rn[:, None]**2
    for block in (L0, L2):
        assert np.allclose(w*block, (w*block).T, atol=1e-8)
    defect = w*N02-(w*N20).T
    expected = 1.5*(2*np.eye(N)-np.eye(N, k=1)-np.eye(N, k=-1))
    expected[0, 0] = 1.5
    assert np.allclose(defect, expected, atol=1e-8)
    smooth_defect = h*(f@defect@g)/h**2
    # For exp(-r) and r^2 exp(-r), the derivative overlap is -1/4.
    assert abs(smooth_defect-1.5*(-0.25)) < 0.015
    pair_product = N02[1, 0]*N20[0, 1]*h**4
    assert pair_product < 0
    # Interior difference between the compatible and naive stencils.
    second = D2*h**2
    assert np.allclose((C20-N20)[2:]*h**2,
                       (-second/(2*j[:, None]**2))[2:], atol=1e-9)
    assert np.allclose((C02-N02)[2:]*h**2,
                       (second/j[:, None]**2)[2:], atol=1e-9)
    q = 1/rn[:, None]
    reduced02 = D2+3*q*D1
    reduced20 = D2-3*q*D1+np.diag(3/rn**2)
    reduced_defect = np.max(abs(reduced02-reduced20.T))*h**2
    assert reduced_defect > 1

    potential = np.diag(-2/np.tile(r, 2))
    naive_K = np.block([[L0, mu*N02], [mu*N20, L2]])
    rr = np.tile(r, 2)
    similar = rr[:, None]*naive_K/rr[None, :]
    anti_norms.append(np.linalg.norm((similar-similar.T)/2, 2))
    exact_H = np.block([
        [K[:N, :N]*r[None, :]/r[:, None], mu*C02],
        [mu*C20, K[N:, N:]*r[None, :]/r[:, None]]])+potential
    E_exact, O_exact = low_overlap(exact_H, r)
    E_naive, O_naive = low_overlap(naive_K+potential, r)
    assert np.max(abs(E_exact.imag)) < 1e-6
    assert O_exact < 1e-7 and O_naive > 1e-6
    E_lowest = np.linalg.eigvalsh(K+potential)[0]
    assert abs(E_lowest-ground_grid(h, box, mu)[0]) < 1e-7
    assert abs(E_lowest-E_exact[0].real) < 1e-7
    K_diag = K.copy()
    K_diag[:N, N:] = 0
    K_diag[N:, :N] = 0
    assert np.linalg.eigvalsh(K-(1-mu)*K_diag)[0] > -1e-8
    kinetic_min = np.linalg.eigvalsh(K)[0]
    averaged_min = np.linalg.eigvalsh((similar+similar.T)/2)[0]
    assert kinetic_min > 0
    complex_count = np.count_nonzero(abs(E_naive.imag) > 1e-6)
    print(f"grid h={h:.2f} a*, nodes per channel: {N}")
    print(f"  staggered lowest energy: {E_exact[0].real:.6f} Ry*")
    print(f"  naive lowest real part: {E_naive[0].real:.6f} Ry*")
    print(f"  naive complex eigenvalues: {complex_count} of {2*N}")
    print(f"  naive largest imaginary part: {np.max(abs(E_naive.imag)):.3e} Ry*")
    print(f"  low-state overlap, staggered: {O_exact:.2e}")
    print(f"  low-state overlap, naive: {O_naive:.3e}")
    print(f"  naive anti-Hermitian norm: {anti_norms[-1]:.4f} Ry*")
    print(f"  smooth adjoint defect / h^2: {smooth_defect:.6f}")
    print(f"  lowest kinetic energy, staggered: {kinetic_min:.6f} Ry*")
    print(f"  lowest kinetic energy, averaged naive: {averaged_min:.6f} Ry*")

ratios = np.array(errors[0])/np.array(errors[1])
assert np.all((ratios > 3.5) & (ratios < 4.5))
norm_ratio = anti_norms[1]/anti_norms[0]
assert abs(norm_ratio-4) < 0.004
print(f"stencil error ratios on halving h: {ratios[0]:.3f}, {ratios[1]:.3f}")
print(f"anti-Hermitian norm ratio on halving h: {norm_ratio:.5f}")
print(f"opposite-sign pair product times h^4: {pair_product:.5f}")
print(f"largest reduced-function mismatch times h^2: {reduced_defect:.4f}")

energies = []
for h in (0.04, 0.02, 0.01):
    E, r, u, v = ground_grid(h, box, mu)
    energies.append(E)
    print(f"staggered ground energy, h={h:.2f} a*: {E:.7f} Ry*")
order = np.log2(abs((energies[0]-energies[1])/(energies[1]-energies[2])))
E_limit = (4*energies[2]-energies[1])/3
E_gauss = ground_gaussian(mu)
assert 1.7 < order < 2.3
assert abs(E_limit-E_gauss) < 1e-3
assert abs(ground_gaussian(0.0)+1) < 1e-4
assert abs(ground_grid(0.01, box, 0.0)[0]+1) < 1e-3
print(f"observed energy convergence order: {order:.3f}")
print(f"h^2-extrapolated energy: {E_limit:.6f} Ry*")
print(f"Gaussian variational energy: {E_gauss:.6f} Ry*")

binding = -E_limit*rydberg
mean_r = np.sum(r*(u**2+v**2))*bohr
print(f"acceptor binding energy: {binding:.2f} meV")
print(f"mean hole radius: {mean_r:.3f} nm")
print(f"L=2 probability: {np.sum(v**2):.4f}")

# Rough indicators of omitted physics, not the sizes of its corrections.
high_screening = binding*(eps_static/eps_high)**2
warp_low = -ground_gaussian(2*g2/g1)*rydberg
warp_high = -ground_gaussian(2*g3/g1)*rydberg
rho = (u**2+v**2)/(r**2*h)
rho_zero = 2*rho[0]-rho[1]
core = core_nm/bohr
x = np.linspace(0, core, 2001)
density = np.interp(x, np.r_[0, r], np.r_[rho_zero, rho])
core_shift = np.sum(2*(eps_static-1)*(x-x**2/core)*density)*(x[1]-x[0])*rydberg
thermal = sc.k*temperature/sc.e*1000
overlap_density = (0.25/(bohr/(-E_limit)))**3*1e21
field = binding/1000/mean_r*10
print(f"binding with high-frequency permittivity {eps_high}: {high_screening:.1f} meV")
print(f"binding / LO phonon energy ({phonon_meV} meV): {binding/phonon_meV:.2f}")
print(f"warping scale, binding range: {warp_low:.1f} to {warp_high:.1f} meV")
print(f"first-order bare-core shift (unreliable, far below the full shift) inside {core_nm} nm: {core_shift:.1f} meV")
print(f"binding / split-off energy ({splitoff_meV} meV): {binding/splitoff_meV:.4f}")
print(f"thermal energy at {temperature:.0f} K: {thermal:.2f} meV")
print(f"impurity-overlap density scale: {overlap_density:.2e} cm^-3")
print(f"binding energy per charge and mean radius, well above the ionising field: {field:.3f} MV/cm")
print("all assertions hold")
```

Output:

```
Luttinger gamma1, gamma2, gamma3: 4.7, 1.4, 1.9
static relative permittivity: 10.0
spherical coupling mu: 0.72340
effective Rydberg: 28.948 meV
effective Bohr radius: 2.4871 nm
grid h=0.08 a*, nodes per channel: 200
  staggered lowest energy: -1.945481 Ry*
  naive lowest real part: -1.963216 Ry*
  naive complex eigenvalues: 0 of 400
  naive largest imaginary part: 0.000e+00 Ry*
  low-state overlap, staggered: 2.91e-13
  low-state overlap, naive: 1.819e-03
  naive anti-Hermitian norm: 111.5787 Ry*
  smooth adjoint defect / h^2: -0.366682
  lowest kinetic energy, staggered: 0.029831 Ry*
  lowest kinetic energy, averaged naive: 0.029831 Ry*
grid h=0.04 a*, nodes per channel: 400
  staggered lowest energy: -1.969043 Ry*
  naive lowest real part: -1.976068 Ry*
  naive complex eigenvalues: 0 of 800
  naive largest imaginary part: 0.000e+00 Ry*
  low-state overlap, staggered: 5.84e-13
  low-state overlap, naive: 5.430e-04
  naive anti-Hermitian norm: 446.3146 Ry*
  smooth adjoint defect / h^2: -0.372790
  lowest kinetic energy, staggered: 0.029980 Ry*
  lowest kinetic energy, averaged naive: 0.029980 Ry*
stencil error ratios on halving h: 3.998, 3.997
anti-Hermitian norm ratio on halving h: 4.00000
opposite-sign pair product times h^4: -0.12500
largest reduced-function mismatch times h^2: 3.0000
staggered ground energy, h=0.04 a*: -1.9690427 Ry*
staggered ground energy, h=0.02 a*: -1.9759689 Ry*
staggered ground energy, h=0.01 a*: -1.9778514 Ry*
observed energy convergence order: 1.879
h^2-extrapolated energy: -1.978479 Ry*
Gaussian variational energy: -1.978507 Ry*
acceptor binding energy: 57.27 meV
mean hole radius: 2.052 nm
L=2 probability: 0.2395
binding with high-frequency permittivity 7.0: 116.9 meV
binding / LO phonon energy (21.0 meV): 2.73
warping scale, binding range: 43.2 to 77.5 meV
first-order bare-core shift (unreliable, far below the full shift) inside 0.28 nm: 31.8 meV
binding / split-off energy (900.0 meV): 0.0636
thermal energy at 300 K: 25.85 meV
impurity-overlap density scale: 7.87e+18 cm^-3
binding energy per charge and mean radius, well above the ionising field: 0.279 MV/cm
all assertions hold
```
